Conserved Transverse Momentum and Tunnelling Through a Heavy-Mass Barrier

**Problem**

Two wells of effective mass m_w are separated by a barrier of larger mass m_b. The interfaces are flat and perpendicular to z, transport is coherent, and all bands are parabolic and isotropic. An electron arrives from the emitter with longitudinal kinetic energy E_z and transverse kinetic energy E_p, both measured in the emitter well. A simplified calculation uses a transmission T(E_z) computed for E_p = 0 and applies it to every electron.

(a) Find the barrier that the longitudinal motion sees when the transverse momentum ħk is conserved.

(b) Let J be the current density with the full transmission and J0 the one with T(E_z, E_p = 0). Find the error J0/J − 1, which is relative to the full current.

Numbers are wanted for m_w = 0.067 m_e, m_b = 0.092 m_e, a band offset V0 = 0.24 eV, a width d = 8 nm, a doping of 1×10¹⁸ cm⁻³ and 50 mV across the barrier, at 77 K and 300 K. These are rough typical values for GaAs wells and an Al0.3Ga0.7As barrier. Write r = m_w/m_b = 0.728, so that 1 − r = 0.272 and 1/r = 1.373.

**First estimate by scaling**

The same ħk costs the kinetic energy E_p in the well but only rE_p in the barrier. The difference, (1 − r)E_p, is released to the longitudinal motion, as if the barrier were lower by that amount.

In a cold contact at small bias the current is carried by electrons near the Fermi energy μ = 54 meV. For a barrier standing W above the longitudinal energy,

ln T ≈ −2κd, κ = √(2m_b W)/ħ.

Lowering W raises ln T at the rate

a = 2d |dκ/dW| = d√(2m_b)/(ħ√W).

With W = V0 − μ = 186 meV this gives a = 28.9 eV⁻¹. At fixed total energy, transverse energy is taken from the longitudinal motion, so in a deep Fermi sea the electrons that tunnel have a mean E_p of about 1/a = 35 meV. But E_p cannot exceed μ, and an even spread from 0 to μ has the mean μ/2 = 27 meV. When both limits act together, the true mean lies below either value. The smaller one is used here, so the estimate will be somewhat high. The relative gain in current is then about

(1 − r) a μ/2 = 0.272 × 28.9 × 0.027 ≈ 0.21.

In a warm contact with a thick barrier, electrons go over the top. The emission varies as exp(−height/k_BT) and a typical E_p is k_BT, so the gain is about (1 − r)k_BT/k_BT = 0.27. Both estimates say that J0 is too small, by roughly a fifth of the true current.

**Exact solution: the lowered barrier**

With a position-dependent mass the Schrödinger equation is

−(ħ²/2) ∇·[(1/m(z)) ∇ψ] + V(z)ψ = Eψ,

with ψ and (1/m)∂ψ/∂z continuous at each interface. Nothing depends on the in-plane position ρ, so k is conserved and ψ = exp(ik·ρ)χ(z). The in-plane derivatives give −k², hence

−(ħ²/2) d/dz[(1/m) dχ/dz] + [V(z) + ħ²k²/2m(z)]χ = Eχ.

In the emitter E_p = ħ²k²/2m_w and E = E_z + E_p. Subtract E_p from both sides. In both wells the transverse term cancels. In the barrier ħ²k²/2m_b = rE_p, so the potential becomes

V(z) + rE_p − E_p = V(z) − (1 − r)E_p.

The matching conditions do not contain k. The problem is therefore the one-dimensional problem at energy E_z with the barrier lowered by (1 − r)E_p, which answers (a).

The word "lowered" refers to a comparison at fixed E_z. At fixed total energy E the barrier edge is V + rE_p, which rises with E_p.

For E_z = 50 meV, integrating the original equation with k kept explicit gives T = 1.47×10⁻⁴ at E_p = 0. At E_p = 50 meV the lowering is 13.6 meV and T = 2.29×10⁻⁴; at 100 meV it is 27.2 meV and T = 3.64×10⁻⁴.

**Why the transmission must rise**

Let φ = χ'/m and cut the barrier into slices of thickness h with constant κ. Then χ' = mφ and φ' = (κ²/m)χ. Going back through one slice from right to left gives

χ(z−h) = cosh(κh) χ(z) − (m/κ) sinh(κh) φ(z),
φ(z−h) = −(κ/m) sinh(κh) χ(z) + cosh(κh) φ(z).

This matrix has determinant cosh² − sinh² = 1, positive diagonal entries and negative off-diagonal ones. A product of such matrices keeps these signs, and each magnitude is a sum of products of magnitudes. Since cosh(κh), κ sinh(κh) and sinh(κh)/κ all grow with κ, every entry of the total matrix M grows in magnitude when κ grows in any slice.

Let s_L and s_R be k_z/m_w in emitter and drain. On the right, (χ, φ) = t(1, i s_R). On the left, with unit incident amplitude and reflected amplitude ρ_r, χ = 1 + ρ_r and φ = i s_L(1 − ρ_r), so χ + φ/(i s_L) = 2. Therefore

2/t = M11 + (s_R/s_L)M22 + i(s_R M12 − M21/s_L).

Take the squared modulus. The cross terms are 2(s_R/s_L)(M11M22 − M12M21) = 2s_R/s_L, because the determinant is 1:

4/|t|² = M11² + (s_R/s_L)²M22² + s_R²M12² + M21²/s_L² + 2s_R/s_L,
T = (s_R/s_L)|t|².

At fixed E_z and fixed bias, s_L and s_R do not depend on E_p. Raising E_p reduces κ throughout the barrier, so 1/|t|² falls and T rises. This holds while the whole lowered barrier stays above the longitudinal energy. Every such tunnelling state contributes more to J than to J0.

**The current**

The factor 2 counts spin, and eV_a is the energy drop from emitter to drain:

J = 2e ∫ d³k/(2π)³ v_z T Δf, Δf = f(E) − f(E + eV_a).

Use v_z dk_z = dE_z/ħ and d²k = 2πk dk = (2πm_w/ħ²)dE_p. The prefactor is 2e/(8π³) × (1/ħ) × 2πm_w/ħ², so

J = C ∫dE_z ∫dE_p T(E_z, E_p) Δf(E_z + E_p), C = e m_w/(2π²ħ³).

For J0 the transmission leaves the inner integral, and ∫Δf dE_p gives the Tsu-Esaki supply function

k_BT ln{[1 + e^((μ−E_z)/k_BT)]/[1 + e^((μ−E_z−eV_a)/k_BT)]}.

**Bounds when the barrier exponent dominates**

Inside the barrier, κ depends on the energies through

u = E_z + (1 − r)E_p = E − rE_p.

Suppose first that T = g(u), as in the WKB exponential. At fixed E, du = −r dE_p, and u runs from E at E_p = 0 to (1 − r)E at E_p = E. Thus

J = C ∫dE Δf (1/r) ∫ g(u)du, u from (1 − r)E to E,
J0 = C ∫dE Δf ∫ g(u)du, u from 0 to E.

Since g and Δf are not negative, extending the first inner integral down to zero can only increase it, so J/J0 ≤ 1/r. The first inner expression is also E times the mean of g over the upper part of the interval, and the second is E times the mean over all of it. If g rises with u, J ≥ J0. Hence

1 ≤ J/J0 ≤ m_b/m_w for T = g(u), g rising.

Two cases can be evaluated in closed form.

*Cold contact, small bias.* Here Δf selects E = μ. With g ∝ e^(au),

J/J0 = (1/r)[e^(aμ) − e^(a(1−r)μ)]/[e^(aμ) − 1]
= [1 − e^(−arμ)]/{r[1 − e^(−aμ)]}.

For aμ → 0 the ratio tends to 1, and for aμ → ∞ to 1/r. With aμ = 1.571 and arμ = 1.144,

J/J0 = (1 − 0.3185)/[0.728 × (1 − 0.2078)] = 1.18.

*Classical emission over the top.* Let g = 0 for u < V0 and g = 1 above, with Δf ∝ e^(−E/k_BT). For J0 the inner integral is E − V0, which gives (k_BT)²e^(−V0/k_BT). For J it is (E − V0)/r until (1 − r)E reaches V0, at E_c = V0/(1 − r). Above E_c it is E, which is less than (E − V0)/r by (1/r − 1)(E − E_c). Subtracting that part gives

J/J0 = 1/r − (1/r − 1) exp[−(E_c − V0)/k_BT], E_c − V0 = rV0/(1 − r).

At 300 K, with k_BT = 25.9 meV, the exponent is about −25 and the ratio is 1.373, the mass ratio itself.

**What interface matching changes**

The exact T is not a function of u alone. For a flat barrier at zero bias, s_L = s_R = k_z/m_w and M11 = M22 = cosh κd, M12 = −(m_b/κ) sinh κd, M21 = −(κ/m_b) sinh κd. The general formula becomes

1/T = 1 + ¼(x + 1/x)² sinh²(κd), x = κm_w/(k_z m_b).

Inserting κ² = 2m_b(V0 − u)/ħ² and k_z² = 2m_wE_z/ħ² gives

x² = r(V0 − u)/E_z.

At fixed u the exponent is fixed, but a larger E_p means a smaller E_z = u − (1 − r)E_p and a larger x. The factor x + 1/x is smallest at x = 1. For E_z < r(V0 − u) the slower electron is matched worse; on the other side it is matched better until x reaches 1. Starting from E_p = 0, where E_z = u, the change occurs at u = rV0/(1 + r) = 101 meV.

Comparing E_p = 50 meV with E_p = 0 at the same u, for 8 nm and zero bias, the transmission changes by a factor 0.85 at u = 50 meV and 1.06 at u = 220 meV. Just over the top, at 260 meV, the factor is 1.05. Matching therefore weakens the effect deep below the top and strengthens it near the top. There the mass ratio is no longer a strict upper bound on J/J0.

**Comparison**

The double integral with the exact transmission at 50 mV gives, with currents in A/cm²:

77 K, 4 nm: J = 1.73×10⁴, J0 = 1.60×10⁴, error −7%
77 K, 8 nm: J = 89.4, J0 = 78.3, error −12%
77 K, 16 nm: J = 2.82×10⁻³, J0 = 2.26×10⁻³, error −20%
300 K, 4 nm: J = 3.25×10⁴, J0 = 2.80×10⁴, error −14%
300 K, 8 nm: J = 830, J0 = 613, error −26%
300 K, 16 nm: J = 377, J0 = 270, error −28%

This answers (b) within the parabolic model. For 8 nm, a finer mesh moves the currents by less than 0.01%.

For the cold 8 nm barrier, scaling gave J/J0 ≈ 1.21. The closed exponential law gives 1.18, the WKB exponent without linearisation 1.17, and the exact transmission at 0 K and small bias 1.14. The last step brings in the interface factors, which WKB lacks. At 77 K and 50 mV the ratio is also 1.14. Scaling thus has the right sign and size, but overstates the gain J/J0 − 1 by about half. For very thick cold barriers the exact ratio approaches the mass ratio 1.373 slowly: it is 1.367 at 200 nm and 1.370 at 400 nm.

For warm emission, scaling gave 1.27. It used the mean E_p in a linear gain. Averaging the full factor exp[(1 − r)E_p/k_BT] over the thermal weight e^(−E_p/k_BT)/k_BT gives instead

∫dE_p e^(−rE_p/k_BT)/k_BT = 1/r = 1.37,

because electrons with large E_p gain more than in proportion. The exact ratio for 8 nm at 300 K is 1.35. There 31% of the current has u > V0, that is, it passes over the lowered top as defined without bias.

At 16 nm and 300 K this share is 52%, and the ratio is 1.396, above m_b/m_w. If T(E_z, E_p) is replaced by T(u, 0), which removes the separate dependence on E_z, the ratio returns to 1.373. The excess is thus due to matching. The same replacement at 77 K and 8 nm changes the ratio from 1.14 to 1.27, so there matching reduces the effect.

The sign follows the masses. For 8 nm at 300 K, equal masses give J/J0 = 1. A lighter barrier of 0.045 m_e gives 0.74, so that J0 is then too large. With the original masses, a bias of 10 mV or 100 mV instead of 50 mV leaves the ratio between 1.35 and 1.36.

**How far this applies to GaAs/AlGaAs**

Of the assumptions examined here, the parabolic band matters most for the error of J0. Let K_j(E) be the total squared wavevector in layer j at energy E. The emitter gives k_z² + k² = K_w(E), and the barrier gives κ² = k² − K_b(E). At fixed k_z the first relation yields dE/dk² = 1/K_w', so

dκ²/dk² = 1 − K_b'(E)/K_w'(E).

The barrier is effectively lowered if K_b' > K_w' at the same energy. For parabolic bands the slope ratio is m_b/m_w = 1.373. A two-band dispersion with band edge E_j and gap G_j,

K_j = (2m_j/ħ²)(E − E_j)[1 + (E − E_j)/G_j],

has K_j' = (2m_j/ħ²)[1 + 2(E − E_j)/G_j]. With the gaps set to 1.42 eV and 1.80 eV, model inputs that stand for the material to two figures at most, the slope ratio at E = 50 meV is

0.092 × (1 − 2×0.19/1.80)/[0.067 × (1 + 2×0.05/1.42)] = 1.01,

and at the barrier edge it is 1.03. Below its edge the barrier has a smaller slope, above its edge the well has a larger one, and the difference in mass nearly disappears.

The current was recomputed with this dispersion, the same doping and the masses m_j[1 + (E − E_j)/G_j] in the matching condition. J0 now uses the transmission at the same k_z with k = 0. For 8 nm the error of J0 falls from −12% to −2% at 77 K, and from −26% to −5% at 300 K. The larger errors therefore belong to the parabolic two-mass model and should not be carried over to the real material. The remainder depends on small differences between roughly known parameters, so even its sign is not secure: with a barrier mass of 0.085 m_e instead of 0.092 m_e, the error at 300 K becomes about +3%. With the original masses and the weaker nonparabolicity (1 − m_j/m_e)²/G_j in place of 1/G_j, the errors become about −4% at 77 K and −8% at 300 K. At 77 K the two-band J is 122 A/cm², against 89 in the parabolic model: at this temperature the band shape matters more for J than the transverse coupling. At 300 K it is the other way round: the two-band J is 847 A/cm², against 830.

The 50 mV is the drop across the barrier alone, a field F = 0.0625 MV/cm. Each doped contact must supply the charge εF per area, with the relative permittivity set to 12.9 (roughly 13 for GaAs). If the drain contact were emptied of electrons, this would take a width w = εF/(eN) = 4.5 nm, N being the doping density, and a voltage Fw/2 = 14 mV. That is only a lower limit, because a bending far below the Fermi energy leaves many electrons in place. For weak bending in a cold contact the screening length is λ = √[2εμ/(3e²N)] = 5.1 nm, with μ in joules, and the voltage is Fλ ≈ 32 mV. The emitter, where electrons accumulate, takes about as much. The terminal voltage is then more than twice the 50 mV across the barrier.

The bending in the emitter also brings the electrons nearer the barrier top. With a = 28.9 eV⁻¹, the linearised exponent alone gives a cold transmission about 2.5 times larger for 32 meV, and the full rise is greater still. For a bending that decays exponentially over λ, with 50 mV across the barrier, the transmission rises about threefold at E_z = μ and about fourfold at E_z = 20 meV: the exponent is not linear in the lowering, and slow electrons gain most from reaching the interface faster and being matched better. The 77 K current rises about fourfold. The currents in the table therefore hold for flat contacts and are not a device characteristic. The ratio J/J0 changes far less, since both currents rise together: with 32 mV of such bending on each side of the 8 nm barrier it goes from 1.14 to 1.17 at 77 K and from 1.35 to 1.36 at 300 K. Only the Γ valley is included. In the parabolic model at 300 K, about a sixth of the 8 nm current and a third of the 16 nm current is carried at total energies above 0.29 eV, roughly where the L valleys of GaAs begin, so the warm results also lie at the limit of a single-valley description. Interface roughness and alloy scattering break the conservation of k on which the derivation rests; their effect is not estimated here. The numerical output below gives the tabulated currents with more digits.

Computed results

```
well mass 0.067 m_e, barrier mass 0.092 m_e, mass ratio mb/mw 1.3731
band offset 0.24 eV, main width 8.0 nm, bias 0.05 V
doping 1.0e+18 cm^-3, Fermi energy at 0 K 54.42 meV
kT: 77 K 6.635 meV, 300 K 25.852 meV
chemical potential: 77 K 53.74 meV, 300 K 41.88 meV
lowering per unit transverse energy 1-mw/mb = 0.2717
Ez = 50 meV, main width and bias, T from the original equation:
  Ep   0.0 meV: lowering   0.00 meV, T = 1.4728e-04
  Ep  25.0 meV: lowering   6.79 meV, T = 1.8344e-04
  Ep  50.0 meV: lowering  13.59 meV, T = 2.2941e-04
  Ep 100.0 meV: lowering  27.17 meV, T = 3.6352e-04
matching at fixed u, zero bias, 8 nm; crossover u = 101.1 meV:
  u 50 meV: T(Ep = 50 meV)/T(Ep = 0) = 0.8459
  u 220 meV: T(Ep = 50 meV)/T(Ep = 0) = 1.0554
  u 260 meV: T(Ep = 50 meV)/T(Ep = 0) = 1.0486
current table (J, J0 in A/cm^2; error = J0/J - 1; Ru: T depends on u only):
   77 K    4 nm: J 1.7304e+04 J0 1.6034e+04 R 1.0792 Ru 1.2234 error -7.34 % over top 0 %
   77 K    8 nm: J 8.9429e+01 J0 7.8323e+01 R 1.1418 Ru 1.2668 error -12.42 % over top 0 %
   77 K   16 nm: J 2.8204e-03 J0 2.2639e-03 R 1.2458 Ru 1.3281 error -19.73 % over top 0 %
  300 K    4 nm: J 3.2488e+04 J0 2.7991e+04 R 1.1607 Ru 1.2543 error -13.84 % over top 1 %
  300 K    8 nm: J 8.2952e+02 J0 6.1307e+02 R 1.3531 Ru 1.3521 error -26.09 % over top 31 %
  300 K   16 nm: J 3.7715e+02 J0 2.7022e+02 R 1.3957 Ru 1.3731 error -28.35 % over top 52 %
77 K, 8 nm, finer mesh: J shift -0.00494 %, R shift -1.62e-06, over-top share shift -0.00 points
300 K, 8 nm, finer mesh: J shift -0.00384 %, R shift -2.45e-06, over-top share shift 0.02 points
300 K, 16 nm, finer mesh: J shift -0.00356 %, R shift -6.28e-06, over-top share shift 0.05 points
0 K small bias, 8 nm: a = 28.86 1/eV, a*EF = 1.571
  R exponential law 1.1813, WKB 1.1709, exact T 1.1398
  exact T, thick barrier: R(200 nm) 1.3668, R(400 nm) 1.3702
300 K, 8 nm, WKB transmission: R 1.3631
300 K classical emission over the top: R 1.3731
300 K controls, 8 nm: equal masses R 1.000000, barrier mass 0.045 m_e R 0.7374
300 K, 8 nm, bias 0.01 V: R 1.3533
300 K, 8 nm, bias 0.1 V: R 1.3554
two-band gaps: well 1.42 eV, barrier 1.8 eV
two-band slope ratio Kb'/Kw': at E = 50 meV 1.0120, at barrier edge 1.0262
two-band 77 K, 8 nm: J 1.2188e+02 J0 1.1959e+02 A/cm^2, R 1.0191, error -1.87 %
two-band 300 K, 8 nm: J 8.4690e+02 J0 8.0827e+02 A/cm^2, R 1.0478, error -4.56 %
barrier field 0.0625 MV/cm, relative permittivity 12.9
contact depletion width 4.46 nm, extra voltage 13.9 mV
```
